# How a Partial Core Density Affects the Plane-Wave Density Cutoff: a numerical check

```python
# Nonlinear core correction: density cutoff versus wavefunction cutoff (Hartree atomic units).
# Partial core: g=r*rho_pc = A sin(B r) for r<rm, true Na core outside; J2,J3 = jumps of g'',g'''.
# Tested: F(q) ~ 4pi[-J2 cos(q rm)/q^4 + J3 sin(q rm)/q^5];  S(Q)=int delta^2 ~ 4 J2^2/(5 Q^5),
# delta = core components with |G|>Q;  dE(Q)=T1+T2, T1=-Omega sum_{G>Q} vxc(G) rho_pc(G) ~ -fxc(rm) S,
# T2=(1/2)int fxc delta^2;  valence density stops at 2Gw;  the hard xc term of the ionic potential
# cancels in the screened potential, so the basis error dE(Gw) hardly depends on the core.
# Model: LDA (Slater+VWN) Na atom -> local 3s pseudopotential -> simple cubic array, Gamma state.
import numpy as np
from numpy.polynomial import Chebyshev, Polynomial
from scipy.fft import dctn, idctn
from scipy.linalg import eigh
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.integrate import simpson
from scipy.special import gamma
from scipy.constants import physical_constants
from pyscf.dft import libxc

HA_EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
Z, rc, L, tol, M, Gref = 11.0, 2.8, 6.5, 1e-4, 36, 32.0
rms = [0.8, 1.2, 1.6, 2.0, 2.4]

def lda(n, deriv=1):
    n = np.ascontiguousarray(np.maximum(np.ravel(n), 1e-14))
    o = libxc.eval_xc('lda,vwn', n, spin=0, deriv=deriv)
    res = [np.ravel(o[0]) * n, np.ravel(o[1][0])]
    if deriv > 1:
        res.append(np.ravel(o[2][0]))
    return res

def derivs(fun, r0, n):
    xs = r0 + 0.12 * np.cos(pi * (np.arange(25) + 0.5) / 25)
    ch = Chebyshev.fit(xs, fun(xs), 12)
    return [ch(r0)] + [ch.deriv(k)(r0) for k in range(1, n + 1)]

# ---------- all-electron atom, radial Gaussian basis ----------
al = 0.004 * 1.8 ** np.arange(32)
x = np.linspace(np.log(1e-6), np.log(45.0), 2500); rl = np.exp(x); dx = x[1] - x[0]
mom = lambda n, a: gamma((n + 1) / 2) / (2 * a ** ((n + 1) / 2))
asum = al[:, None] + al[None, :]
Nrm, S0, H0, U = [], [], [], []
for l in (0, 1):
    s = mom(2 * l + 2, asum); nn = 1 / np.sqrt(np.diag(s)); nn2 = np.outer(nn, nn)
    Nrm.append(nn); S0.append(s * nn2)
    H0.append(((2 * l + 3) * np.outer(al, al) / asum * s - Z * mom(2 * l + 1, asum)) * nn2)
    U.append(nn[:, None] * rl ** (l + 1) * np.exp(-np.outer(al, rl ** 2)))
def r_hartree(rho):
    inner = CubicSpline(x, 4 * pi * rl ** 3 * rho).antiderivative()(x)
    o = CubicSpline(x, 4 * pi * rl ** 2 * rho).antiderivative()(x)
    return inner + rl * (o[-1] - o)
vscreen = (Z - 1) * (1 - np.exp(-2 * rl)) / rl
eps = 0.0
for it in range(90):
    sol = [eigh(H0[l] + (U[l] * (vscreen * rl * dx)) @ U[l].T, S0[l]) for l in (0, 1)]
    us = sol[0][1][:, :3].T @ U[0]; up = sol[1][1][:, 0] @ U[1]
    rho = (2 * us[0] ** 2 + 2 * us[1] ** 2 + us[2] ** 2 + 6 * up ** 2) / (4 * pi * rl ** 2)
    vscreen = 0.6 * vscreen + 0.4 * (r_hartree(rho) / rl + lda(rho)[1])
    deps, eps = abs(sol[0][0][2] - eps), sol[0][0][2]
assert deps < 1e-6
def orb(l, k, r):
    return r ** l * ((sol[l][1][:, k] * Nrm[l]) @ np.exp(-np.outer(al, r ** 2)))
core = lambda r: (2 * orb(0, 0, r) ** 2 + 2 * orb(0, 1, r) ** 2 + 6 * orb(1, 0, r) ** 2) / (4 * pi)
sgn = np.sign(orb(0, 2, np.array([rc]))[0])
u3s = lambda r: sgn * r * orb(0, 2, r)
rvh = CubicSpline(x, r_hartree(rho))
v_ae = lambda r: (rvh(np.log(r)) - Z) / r + lda(core(r) + u3s(r) ** 2 / (4 * pi * r ** 2))[1]

# ---------- composite Gauss-Legendre radial grid, pseudo-orbital u = r exp(p) ----------
gx, gw = np.polynomial.legendre.leggauss(10)
r = (np.arange(200)[:, None] * 0.1 + 0.05 * (gx + 1)).ravel(); wr = np.tile(0.05 * gw, 200)
ins = r < rc
u0, u1 = derivs(u3s, rc, 1); V0, V1, V2 = derivs(v_ae, rc, 2)
p0 = np.log(u0 / rc); p1 = u1 / u0 - 1 / rc
p2 = 2 * (V0 - eps) - 2 * p1 / rc - p1 ** 2
p3 = 2 * V1 + 2 * p1 / rc ** 2 - 2 * p2 / rc - 2 * p1 * p2
p4 = 2 * V2 - 4 * p1 / rc ** 3 + 4 * p2 / rc ** 2 - 2 * p3 / rc - 2 * p2 ** 2 - 2 * p1 * p3
mono = [Polynomial([0, 0, 1.0]) ** k for k in range(5)]
mat = np.array([[(m.deriv(d) if d else m)(rc) for m in mono] for d in range(5)])
cf = np.linalg.solve(mat, [p0, p1, p2, p3, p4])
ppart = mono[0] * cf[0]
for k in range(1, 5):
    ppart = ppart + mono[k] * cf[k]
bump = Polynomial([1.0, 0, -1 / rc ** 2]) ** 5
uae = u3s(r); target = 1 - np.sum((wr * uae ** 2)[~ins]); ri = r[ins]
lam = brentq(lambda t: np.sum(wr[ins] * ri ** 2 * np.exp(2 * (ppart(ri) + t * bump(ri)))) - target,
             -5000, 50, xtol=1e-13)
p = ppart + bump * lam
ups = uae.copy(); ups[ins] = ri * np.exp(p(ri))
vscr = v_ae(r); vscr[ins] = eps + p.deriv()(ri) / ri + 0.5 * (p.deriv(2)(ri) + p.deriv()(ri) ** 2)
rho_ref = ups ** 2 / (4 * pi * r ** 2)
qs = np.arange(1, 81) * pi / 20; sb = np.sqrt(0.1) * np.sin(np.outer(qs, r))
eps_sine = eigh(np.diag(qs ** 2 / 2) + (sb * (wr * vscr)) @ sb.T)[0][0]
assert abs(eps_sine - eps) < 2e-4
print(f"Z={Z:.0f}, rc={rc} bohr, L={L} bohr, Omega={L**3:.3f} bohr^3, tol={tol:.0e} Ha")
print(f"eps 1s,2s,2p = {sol[0][0][0]:.4f} {sol[0][0][1]:.4f} {sol[1][0][0]:.4f} Ha")
print(f"eps 3s all-electron = {eps:.5f} Ha, pseudo (sine basis) = {eps_sine:.5f} Ha")
print(f"3s charge inside rc = {target:.4f} e, V_scr(0) = {eps + 1.5 * p.deriv(2)(0.0):.4f} Ha")

# ---------- partial cores and their form factors ----------
near = r < 12
def form(q, vals, mask=near):
    return np.sinc(np.outer(q, r[mask]) / pi) @ (4 * pi * r ** 2 * wr * vals)[mask]
core_r = core(r); pc = {}
print("rm[bohr] B[1/bohr] A[e/bohr^2] N_pc[e] rho_c(rm)[e/bohr^3] rho_c/rho_v(rm)")
for rm in rms:
    g0, g1, g2, g3 = derivs(lambda t: t * core(t), rm, 3)
    B = brentq(lambda t: t / np.tan(t) - rm * g1 / g0, 1e-6, pi - 1e-9, xtol=1e-14) / rm
    A = g0 / np.sin(B * rm); J2 = g2 + B * B * g0; J3 = g3 + B * B * g1
    dens = np.where(r < rm, A * np.sin(B * r) / r, core_r)
    pc[rm] = dict(rho=dens, J2=J2, J3=J3, rho_m=g0 / rm)
    qt = np.array([0.7, 5.0, 13.0, 37.0])
    closed = 2 * pi * A / qt * (np.sin((qt - B) * rm) / (qt - B) - np.sin((qt + B) * rm) / (qt + B))
    assert np.max(np.abs(closed - form(qt, dens, r < rm))) < 1e-10
    qa = np.ceil(80 * rm / pi) * pi / (2 * rm); qq = np.linspace(qa, 2 * qa, 601); F = form(qq, dens)
    asym = 4 * pi * (-J2 * np.cos(qq * rm) / qq ** 4 + J3 * np.sin(qq * rm) / qq ** 5)
    assert np.max(np.abs(F - asym) * qq ** 4 / (4 * pi * abs(J2))) < 0.06
    s_num = simpson(qq ** 2 * F ** 2, x=qq) / (2 * pi ** 2)
    pc[rm]['sratio'] = s_num / (0.8 * J2 ** 2 * (qa ** -5 - (2 * qa) ** -5))
    assert abs(pc[rm]['sratio'] - 1) < 0.08
    print(f"{rm} {B:.4f} {A:.5f} {form([0.0], dens)[0]:.4f} {g0/rm:.5f} "
          f"{g0/rm/(np.exp(2*p(rm))/(4*pi)):.2f}")
print("rm J2[e/bohr^4] J3[e/bohr^5] S_num/S_asym(Q~40) F(4) F(8) F(12)[e], q in 1/bohr")
for rm in rms:
    c = pc[rm]; F = form([4.0, 8.0, 12.0], c['rho'])
    print(f"{rm} {c['J2']:.4f} {c['J3']:.4f} {c['sratio']:.3f} {F[0]:.3e} {F[1]:.3e} {F[2]:.3e}")

# ---------- periodic array; even functions, so DCT-I is the 3D Fourier transform ----------
b = 2 * pi / L; Om = L ** 3; dV = Om / (2 * M) ** 3
m = np.arange(M + 1); mm = np.array(np.meshgrid(m, m, m, indexing='ij'))
n2 = (mm ** 2).sum(0); G = b * np.sqrt(n2)
w1 = np.where((m == 0) | (m == M), 1.0, 2.0); w3 = w1[:, None, None] * w1[:, None] * w1
coul = np.where(n2 > 0, 4 * pi / np.maximum(G, 1e-9) ** 2, 0.0)
so = np.sort(mm, axis=0)
_, first, inv = np.unique((so[0] * 10000 + so[1] * 100 + so[2]).ravel(), return_index=True, return_inverse=True)
xc3 = lambda n, d=1: [a[inv].reshape(n2.shape) for a in lda(n.ravel()[first], d)]
to_r = lambda a: dctn(a, type=1)
to_g = lambda a: idctn(a, type=1)
nmax = int((Gref / b) ** 2)
JM = np.sinc(np.outer(b * np.sqrt(np.arange(nmax + 1)), r) / pi) * (4 * pi * r ** 2 * wr)
place = lambda vals: np.where(n2 <= nmax, (JM @ vals)[np.minimum(n2, nmax)], 0.0) / Om
def ionic(dens):
    v = place(vscr - lda(rho_ref + dens)[1]) - coul * place(rho_ref)
    v[0, 0, 0] = 0.0
    return v
NW = 68; k = np.arange(-8, 9)
Gv = np.array(np.meshgrid(k, k, k, indexing='ij')).reshape(3, -1).T
Gv = Gv[(Gv ** 2).sum(1) <= NW]; Gv = Gv[np.argsort((Gv ** 2).sum(1), kind='stable')]
Gn = (Gv ** 2).sum(1); keys = [tuple(int(z) for z in t) for t in np.sort(np.abs(Gv), axis=1)]
reps = sorted(set(keys), key=lambda t: (sum(z * z for z in t), t))
look = {t: i for i, t in enumerate(reps)}; star = np.array([look[t] for t in keys])
reps = np.array(reps); Sn = (reps ** 2).sum(1); mult = np.bincount(star).astype(float)
P = np.zeros((len(Gv), len(reps))); P[np.arange(len(Gv)), star] = 1
dif = np.abs(reps[:, None, :] - Gv[None, :, :]); pos = (Gv >= 0).all(1)
def hmat(v, nw):
    ks = int(np.sum(Sn <= nw)); kg = int(np.sum(Gn <= nw)); d = dif[:ks, :kg]
    h = v[d[..., 0], d[..., 1], d[..., 2]] @ P[:kg, :ks]
    return h * np.sqrt(mult[:ks, None] / mult[None, :ks]) + np.diag(0.5 * b * b * Sn[:ks])
def scf(vion, coreG, nw, v=None):
    cr = to_r(coreG); E = 1e9; sel = pos & (Gn <= nw)
    if v is None:
        v = vion + to_g(xc3(cr + 1 / Om)[1])
    for it in range(80):
        ev, vec = eigh(hmat(v, nw)); c = vec[:, 0]
        pg = np.zeros(n2.shape)
        pg[Gv[sel, 0], Gv[sel, 1], Gv[sel, 2]] = c[star[sel]] / np.sqrt(mult[star[sel]])
        rr = to_r(pg) ** 2 / Om; rg = to_g(rr); e, vx = xc3(rr + cr)
        En = 0.5 * b * b * np.sum(c ** 2 * Sn[:len(c)]) + dV * np.sum(w3 * e) \
            + Om * np.sum(w3 * rg * (vion + 0.5 * coul * rg))
        vo = vion + coul * rg + to_g(vx)
        if abs(En - E) < 1e-10 and np.max(np.abs(vo - v)) < 1e-6:
            return dict(E=En, c=c, eps=ev[0], rr=rr, rg=rg, v=vo)
        E = En; v = v + 0.7 * (vo - v)
    raise AssertionError("no self-consistency")

# ---------- wavefunction cutoff, core fully resolved ----------
shells = sorted(set(int(t) for t in Sn))[1:]; probe = (3, 6, 9); run = {}
print(f"2pi/L = {b:.4f}, reference Gw = {b*np.sqrt(NW):.3f}, reference Q = {Gref} 1/bohr")
print("basis error [Ha] at Gw = " + " ".join(f"{b*np.sqrt(n):.3f}" for n in probe) + " 1/bohr; needed Gw")
for rm in [None] + rms:
    dens = 0 * r if rm is None else pc[rm]['rho']
    d = dict(vion=ionic(dens), cg=place(dens)); d['full'] = scf(d['vion'], d['cg'], NW); d['w'] = {}
    for n in shells:
        d['w'][n] = scf(d['vion'], d['cg'], n, d['full']['v'])
        if 'n' not in d and d['w'][n]['E'] - d['full']['E'] < tol:
            d['n'] = n
        if 'n' in d and n >= max(probe):
            break
    d['err'] = np.array([d['w'][n]['E'] - d['full']['E'] for n in probe]); run[rm] = d
    assert np.all(d['err'] > 0)
    print(("no core" if rm is None else f"rm={rm}") + " " + " ".join(f"{e:.3e}" for e in d['err'])
          + f"  {b*np.sqrt(d['n']):.3f}")
for rm in rms:
    ratio = run[rm]['err'] / run[None]['err']
    assert np.all(ratio > 0.6) and np.all(ratio < 1.6)
    assert abs(shells.index(run[rm]['n']) - shells.index(run[None]['n'])) <= 1
s = run[0.8]['w'][9]
beyond = np.max(np.abs(s['rg'][n2 > 36])); edge = np.max(np.abs(s['rg'][n2 == 36]))
assert beyond < 1e-15 and edge > 1e-12
assert np.max(np.abs(hmat(s['v'] * (n2 <= 36), 9) - hmat(s['v'], 9))) < 1e-14
dh = np.max(np.abs(hmat(s['v'] * (n2 <= 20), 9) - hmat(s['v'], 9))); assert dh > 1e-6
print(f"Gw={3*b:.3f}: max|rho_v(G)| at 2Gw {edge:.1e}, beyond {beyond:.1e} e/bohr^3")
print(f"change of H when v is cut at {b*np.sqrt(20):.3f} 1/bohr (<2Gw): {dh:.2e} Ha")
for rm in (None, 0.8):
    s = run[rm]['w'][9]; h = hmat(s['v'], NW); ks = len(s['c'])
    pert = np.sum((h[ks:, :ks] @ s['c']) ** 2 / (np.diag(h)[ks:] - s['eps']))
    assert abs(pert / run[rm]['err'][2] - 1) < 0.25
    print(f"perturbative basis error at Gw={3*b:.3f}, core {rm}: {pert:.3e} Ha")
band = w3 * ((G > 4) & (G <= 8))
nB = np.sqrt(np.sum(band * (run[0.8]['vion'] - run[None]['vion']) ** 2))
nD = np.sqrt(np.sum(band * (run[0.8]['full']['v'] - run[None]['full']['v']) ** 2))
assert nD < 0.3 * nB
print(f"rm=0.8, 4<G<=8 1/bohr: |B|={nB:.3e} Ha, |D|={nD:.3e} Ha, ratio {nD/nB:.4f}")

# ---------- density cutoff ----------
exc = lambda rv, cg: dV * np.sum(w3 * xc3(rv + to_r(cg))[0])
def terms(rm, Q):
    d = run[rm]; rv = d['full']['rr']; dg = d['cg'] * (G > Q)
    _, v, f = xc3(rv + to_r(d['cg']), 2)
    rv_m = np.sum(w3 * d['full']['rg'] * np.sinc(G * rm / pi))
    return (-Om * np.sum(w3 * to_g(v) * dg), 0.5 * dV * np.sum(w3 * f * to_r(dg) ** 2),
            Om * np.sum(w3 * dg ** 2), lda([pc[rm]['rho_m'] + rv_m], 2)[2][0],
            exc(rv, d['cg'] - dg) - exc(rv, d['cg']))
print("Q=14 1/bohr: rm S[e^2/bohr^3] T1 T2 dE_direct[Ha] f(rm) fbar[Ha bohr^3]")
for rm in (0.8, 1.2, 1.6):
    T1, T2, S, fm, dE = terms(rm, 14.0)
    assert T1 > 0 > T2 and 2 * T2 / S < fm
    assert abs(T1 + T2 - dE) < (0.10 if rm == 0.8 else 0.05) * (abs(T1) + abs(T2))
    qq = np.linspace(14, Gref, 401)
    assert abs(simpson(qq ** 2 * form(qq, pc[rm]['rho']) ** 2, x=qq) / (2 * pi ** 2) / S - 1) < 0.08
    print(f"{rm} {S:.3e} {T1:.3e} {T2:.3e} {dE:.3e} {fm:.3f} {2*T2/S:.3f}")
T1, T2, S, fm, dE = terms(1.2, 20.0)
assert abs(T1 / (-fm * S) - 1) < 0.25
print(f"rm=1.2, Q=20 1/bohr: T1/(-f(rm) S) = {T1/(-fm*S):.3f}")
d = run[0.8]; s = d['w'][9]; cut = d['cg'] * (G <= 14)
frozen = exc(s['rr'], cut) - exc(s['rr'], d['cg']); relaxed = scf(d['vion'], cut, 9, s['v'])['E'] - s['E']
assert -5e-6 < relaxed - frozen < 2e-9
print(f"rm=0.8, Q=14, Gw={3*b:.3f}: frozen {frozen:.4e} Ha, relaxed {relaxed:.4e} Ha")
print(f"min valence density {d['full']['rr'].min():.5f}, at cell corner "
      f"{d['full']['rr'][M, M, M]:.5f} e/bohr^3")
Qs = np.arange(2.0, 24.01, 0.5); need = {}
print("rm dE[Ha] at Q=2Gw, 6, 10, 14 1/bohr; min total density at 2Gw [e/bohr^3]")
for rm in rms:
    d = run[rm]; rv = d['full']['rr']; e0 = exc(rv, d['cg']); Gw = b * np.sqrt(d['n'])
    dEs = np.array([exc(rv, d['cg'] * (G <= Q)) - e0 for Q in Qs])
    bad = np.nonzero(np.abs(dEs) >= tol)[0]
    assert abs(dEs[-1]) < tol
    Q = Qs[bad[-1] + 1] if len(bad) else Qs[0]
    c2 = d['cg'] * (n2 <= 4 * d['n']); e2 = exc(rv, c2) - e0
    need[rm] = (Gw, Q, abs(e2) < tol and bool(np.all(np.abs(dEs[Qs >= 2 * Gw]) < tol)))
    print(f"{rm} {e2:.2e} {dEs[8]:.2e} {dEs[16]:.2e} {dEs[24]:.2e}; {(rv + to_r(c2)).min():.5f}")
assert need[0.8][1] > need[1.2][1] > need[1.6][1] > need[2.4][1]
assert need[0.8][1] > 2 * need[0.8][0] and need[2.4][2]
print("rm 2Gw Q[1/bohr, step 0.5] | Ew Erho[Ha] | Ew Erho[eV] | Erho/Ew")
Gw = b * np.sqrt(run[None]['n'])
print(f"none {2*Gw:.3f} - | {Gw**2/2:.2f} {2*Gw**2:.2f} | {Gw**2/2*HA_EV:.0f} {2*Gw**2*HA_EV:.0f} | "
      f"{(2*Gw)**2/Gw**2:.2f}")
for rm in rms:
    Gw, Q, ok = need[rm]; Gr = 2 * Gw if ok else max(2 * Gw, Q)
    print(f"{rm} {2*Gw:.3f} {Q:.1f} | {Gw**2/2:.2f} {Gr**2/2:.2f} | "
          f"{Gw**2/2*HA_EV:.0f} {Gr**2/2*HA_EV:.0f} | {(Gr/Gw)**2:.2f}")
print("PASS")
```

It prints:

```
Z=11, rc=2.8 bohr, L=6.5 bohr, Omega=274.625 bohr^3, tol=1e-04 Ha
eps 1s,2s,2p = -37.7200 -2.0634 -1.0606 Ha
eps 3s all-electron = -0.10341 Ha, pseudo (sine basis) = -0.10344 Ha
3s charge inside rc = 0.2376 e, V_scr(0) = 1.4603 Ha
rm[bohr] B[1/bohr] A[e/bohr^2] N_pc[e] rho_c(rm)[e/bohr^3] rho_c/rho_v(rm)
0.8 2.9223 1.04734 6.9654 0.94256 985.22
1.2 2.1361 0.39762 4.1927 0.18112 114.40
1.6 1.6723 0.12857 2.0613 0.03610 15.15
2.0 1.3728 0.03987 0.9142 0.00769 2.63
2.4 1.1644 0.01231 0.3838 0.00175 0.60
rm J2[e/bohr^4] J3[e/bohr^5] S_num/S_asym(Q~40) F(4) F(8) F(12)[e], q in 1/bohr
0.8 10.5685 -10.9071 1.006 9.282e-01 -3.965e-02 7.181e-03
1.2 3.2336 -9.5915 0.991 9.878e-02 9.905e-03 2.565e-05
1.6 0.8022 -2.6520 0.989 -3.068e-02 -2.350e-03 -4.770e-04
2.0 0.1971 -0.6606 0.990 -4.372e-03 5.710e-04 -1.922e-05
2.4 0.0498 -0.1647 1.001 1.792e-03 -1.438e-04 2.836e-05
2pi/L = 0.9666, reference Gw = 7.971, reference Q = 32.0 1/bohr
basis error [Ha] at Gw = 1.674 2.368 2.900 1/bohr; needed Gw
no core 2.926e-03 1.568e-04 1.453e-04  3.485
rm=0.8 2.874e-03 1.513e-04 1.404e-04  3.485
rm=1.2 2.874e-03 1.513e-04 1.404e-04  3.485
rm=1.6 2.874e-03 1.513e-04 1.404e-04  3.485
rm=2.0 2.874e-03 1.512e-04 1.402e-04  3.485
rm=2.4 2.881e-03 1.523e-04 1.411e-04  3.485
Gw=2.900: max|rho_v(G)| at 2Gw 2.7e-12, beyond 1.4e-19 e/bohr^3
change of H when v is cut at 4.323 1/bohr (<2Gw): 3.12e-03 Ha
perturbative basis error at Gw=2.900, core None: 1.543e-04 Ha
perturbative basis error at Gw=2.900, core 0.8: 1.504e-04 Ha
rm=0.8, 4<G<=8 1/bohr: |B|=4.043e-03 Ha, |D|=1.580e-04 Ha, ratio 0.0391
Q=14 1/bohr: rm S[e^2/bohr^3] T1 T2 dE_direct[Ha] f(rm) fbar[Ha bohr^3]
0.8 1.843e-04 6.118e-05 -5.153e-05 9.652e-06 -0.350 -0.559
1.2 1.313e-05 1.208e-05 -1.475e-05 -2.674e-06 -1.064 -2.247
1.6 8.870e-07 2.262e-06 -2.325e-06 -6.355e-08 -3.060 -5.243
rm=1.2, Q=20 1/bohr: T1/(-f(rm) S) = 1.010
rm=0.8, Q=14, Gw=2.900: frozen 9.6446e-06 Ha, relaxed 9.6446e-06 Ha
min valence density 0.00049, at cell corner 0.00302 e/bohr^3
rm dE[Ha] at Q=2Gw, 6, 10, 14 1/bohr; min total density at 2Gw [e/bohr^3]
0.8 -6.00e-03 -3.62e-03 1.18e-05 9.65e-06; -0.00259
1.2 -2.25e-05 -2.07e-03 -4.36e-05 -2.67e-06; 0.00272
1.6 8.55e-06 -1.23e-04 -3.67e-06 -6.35e-08; 0.00297
2.0 3.54e-06 1.17e-05 7.27e-07 1.57e-07; 0.00303
2.4 5.41e-07 1.38e-06 1.19e-07 2.21e-08; 0.00302
rm 2Gw Q[1/bohr, step 0.5] | Ew Erho[Ha] | Ew Erho[eV] | Erho/Ew
none 6.971 - | 6.07 24.29 | 165 661 | 4.00
0.8 6.971 13.5 | 6.07 91.12 | 165 2480 | 15.00
1.2 6.971 9.0 | 6.07 40.50 | 165 1102 | 6.67
1.6 6.971 6.5 | 6.07 24.29 | 165 661 | 4.00
2.0 6.971 3.5 | 6.07 24.29 | 165 661 | 4.00
2.4 6.971 2.0 | 6.07 24.29 | 165 661 | 4.00
PASS
```
